# Why the LB94 exchange potential is not a functional derivative: a numerical check

```python
# Result under test (atomic units inside; eV and angstrom printed).
# A rule n -> v[n](r) gives the work W = int dt int v[n_t] dn_t/dt along a density path.
# L = dv/dn, Omega(a,b) = int (a L b - b L a).  Path differences are surface integrals
# of Omega, and the net force F = -int n grad v obeys dF = Omega(grad n, dn).
# Model atom: one spin-up electron, n = C exp(-2 rho), rho = r - k z, C = (1-k^2)^2/pi,
# mu = cos(theta), w = |grad rho|, x = |grad n|/n^(4/3), k = polarisation kappa.
# LB94 exchange potential (not a derivative): -(4/3)Cx n^(1/3) - beta n^(1/3) h(x),
# h = x^2/(1+3 beta x asinh x).  Control: B88 potential (a true derivative).
# Paths: q (q*n), Lambda (lam^3 n(R+lam(r-R))), linear mixing of two densities.
# All densities are f(rho); f1, f2 are derivatives with respect to rho.
import numpy as np
import sympy as sp
from scipy.constants import physical_constants as pc
from pyscf.dft import libxc

HA = pc['Hartree energy in eV'][0]
A0 = pc['Bohr radius'][0]*1e10
FU = HA/A0
BETA, B88, KAPPA, LAM0, R_ANG = 0.05, 0.0042, 0.2, 0.5, 1.0
CX = 1.5*(3/(4*np.pi))**(1/3)

def gauss(a, b, m):
    t, wt = np.polynomial.legendre.leggauss(m)
    return 0.5*(b-a)*t+0.5*(b+a), 0.5*(b-a)*wt

edges = [0, 2, 5, 10, 20, 35, 55]
panels = [gauss(a, b, 30) for a, b in zip(edges[:-1], edges[1:])]
r1 = np.concatenate([p[0] for p in panels]); wr1 = np.concatenate([p[1] for p in panels])
mu1, wmu1 = gauss(-1, 1, 24)
r, mu = np.meshgrid(r1, mu1, indexing='ij')
WT = 2*np.pi*np.outer(wr1*r1**2, wmu1)
X, Z = r*np.sqrt(1-mu**2), r*mu
s, ws = gauss(0, 1, 40)
qs, wq = s**6, 6*s**5*ws      # smooths the 1/log(q) endpoint

def hfun(x, c):
    A, q = np.arcsinh(x), np.sqrt(1+x*x)
    D, D1 = 1+c*x*A, c*(A+x/q)
    N = 2*x+c*x*x*(A-x/q)
    N1 = 2+2*c*x*(A-x/q)+c*x*x*(1/q-1/q**3)
    return x*x/D, N/D**2, (N1*D-2*N*D1)/D**3

def wfun(m, k): return np.sqrt(1-2*k*m+k*k)

def v_lb(f, f1, f2, rr, m, k):
    x = -f1*wfun(m, k)/f**(4/3)
    return -(4/3)*CX*f**(1/3)-BETA*f**(1/3)*hfun(x, 3*BETA)[0]

def v_b88(f, f1, f2, rr, m, k):
    w = wfun(m, k)
    y = -f1/f**(4/3); y1 = -f2/f**(4/3)+(4/3)*y*y*f**(1/3); x = y*w
    h, h1, h2 = hfun(x, 6*B88)
    G, G1, G2 = -CX-B88*h, -B88*h1, -B88*h2
    tang = k*k*(1-m*m)/(rr*w)
    unit_dot_gradx = -(w**3*y1+y*tang)/w
    div_unit = -(2/(rr*w)-tang/w**2)
    return (4/3)*f**(1/3)*(G-x*G1)-G2*unit_dot_gradx-G1*div_unit

def dens(x, z, k): return (1-k*k)**2/np.pi*np.exp(-2*(np.hypot(x, z)-k*z))

def pot_at(pot, x, z, k, q=1.0, lam=1.0):
    f = q*lam**3*dens(lam*x, lam*z, k); rr = np.hypot(x, z)
    return pot(f, -2*lam*f, 4*lam*lam*f, rr, z/rr, k)

def work_q(pot, k):
    n = dens(X, Z, k)
    return sum(a*np.sum(WT*n*pot_at(pot, X, Z, k, q=q)) for q, a in zip(qs, wq))

def lambda_rates(pot, k, R):
    # dW/dlam from the definition: dn/dlam by finite difference at fixed laboratory points
    lams, wl = gauss(0, 1, 3); out = []
    for lam in lams:
        xl, zrel = X/lam, Z/lam
        zl = zrel+R*(1-1/lam); d = 1e-5*lam
        nl = lambda t: t**3*dens(t*xl, R+t*(zl-R), k)
        ndot = (nl(lam+d)-nl(lam-d))/(2*d)
        out.append(np.sum(WT/lam**3*pot_at(pot, xl, zrel, k, lam=lam)*ndot))
    return np.array(out), wl

def virial(pot, k): return np.sum(WT*pot_at(pot, X, Z, k)*dens(X, Z, k)*(3-2*(r-k*Z)))

def force_def(pot, k):
    h = 1e-4*r
    return -np.sum(WT*dens(X, Z, k)*(pot_at(pot, X, Z+h, k)-pot_at(pot, X, Z-h, k))/(2*h))

def force_parts(pot, k): return np.sum(WT*pot_at(pot, X, Z, k)*(-2)*(mu-k)*dens(X, Z, k))

def omega_def(pot, k):
    # a = n, b = rho n; L applied by finite difference of the potential
    n, rho, e = dens(X, Z, k), r-k*Z, 1e-5
    def L(p, p1):
        g = lambda t: pot(n*(1+t*p), n*(-2*(1+t*p)+t*p1), n*(4*(1+t*p)-4*t*p1), r, mu, k)
        return (g(e)-g(-e))/(2*e)
    return np.sum(WT*(n*L(rho, 1.0)-rho*n*L(1.0, 0.0)))

def e_b88_libxc(k):
    n = dens(X, Z, k)
    rho = 2*np.array([n, -2*n*X/r, 0*n, -2*n*(mu-k)]).reshape(4, -1)
    exc = libxc.eval_xc('B88,', rho, spin=0, deriv=1)[0]   # spin scaling: E[n,0] = E[2n]/2
    return np.sum((WT*n).ravel()*exc)

def nk(kk, m, k): return 16*(1-k*k)**2/(4-4*k*k+kk*kk+4j*k*kk*m)**2

def hartree(k):
    th, wth = gauss(0, np.pi/2, 80)
    kk, wk = 2*np.tan(th), 2*wth/np.cos(th)**2
    return np.sum(np.outer(wk, wmu1)*abs(nk(kk[:, None], mu1[None, :], k))**2)/(2*np.pi)

def show(label, val, unit, fmt='.4f'): print(f'{label} = {val:{fmt}} {unit}')

# model atom: eigenstate, norm, stationarity, Fourier transform
xs, ys, zs, ks = sp.symbols('x y z k', real=True)
rs = sp.sqrt(xs**2+ys**2+zs**2); psi = sp.exp(-rs+ks*zs)
res = -sum(sp.diff(psi, u, 2) for u in (xs, ys, zs))/(2*psi)-1/rs-ks*zs/rs+(1+ks**2)/2
assert abs(res.subs({xs: 0.3, ys: -0.8, zs: 1.1, ks: KAPPA}).evalf()) < 1e-12
n = dens(X, Z, KAPPA)
assert abs(np.sum(WT*n)-1) < 1e-10
pull = np.sum(WT*n*mu/r**2)
assert pull > 0.05 and abs(pull-np.sum(WT*n*KAPPA*(1-mu**2)/r)) < 1e-9
assert abs(np.sum(WT*n*np.exp(-1j*Z))-nk(1.0, 1.0, KAPPA)) < 1e-7
assert abs(hartree(0.0)-5/16) < 1e-10
show('beta (LB94)', BETA, ''); show('b (B88)', B88, ''); show('Cx', CX, '', '.6f')
show('hartree', HA, 'eV', '.5f'); show('bohr', A0, 'angstrom', '.6f')
show('shifted scaling centre R', R_ANG, 'angstrom', '.2f')

R = R_ANG/A0
for k in (KAPPA, 0.0):
    n, w = dens(X, Z, k), wfun(mu, k)
    x = 2*w/n**(1/3)
    assert np.all(hfun(x, 3*BETA)[1] > 0)
    print(f'--- kappa = {k:.1f}, C = {(1-k*k)**2/np.pi/A0**3:.4f} angstrom^-3')
    # control: a true functional derivative
    Eb, qb, Fb, Ob = e_b88_libxc(k), work_q(v_b88, k), force_def(v_b88, k), omega_def(v_b88, k)
    rb, wl = lambda_rates(v_b88, k, R)
    assert abs(qb-Eb) < 1e-7 and abs(virial(v_b88, k)-Eb) < 1e-7 and abs(rb@wl-Eb) < 1e-6
    assert abs(Fb) < 1e-6 and abs(Ob) < 1e-7
    # LB94: curvature, paths, force
    Ol, Of = omega_def(v_lb, k), BETA*np.sum(WT*hfun(x, 3*BETA)[1]*n*w)
    assert abs(Ol-Of) < 1e-7 and Ol > 1e-2
    Wq, WL = work_q(v_lb, k), virial(v_lb, k)
    r0, wl = lambda_rates(v_lb, k, 0.0); rR, wl = lambda_rates(v_lb, k, R)
    assert np.max(abs(r0-WL)) < 1e-6
    hq = sum(a*hfun(x/q**(1/3), 3*BETA)[1] for q, a in zip(qs, wq))
    stokes = -BETA*np.sum(WT*hq*2*w*n)
    assert abs(Wq-r0@wl-stokes) < 1e-6 and stokes < -1e-2
    F, Fp = force_def(v_lb, k), force_parts(v_lb, k)
    Fs = -2*BETA*k*np.sum(WT*hq*n*(1-mu**2)/(r*w))
    assert abs(F-Fp) < 1e-6 and abs(F-Fs) < 1e-6
    assert np.max(abs(rR-(WL-R*F))) < 1e-6
    assert (F < -1e-3) if k > 0 else (abs(F) < 1e-9)
    show('exact exchange -J', -hartree(k)*HA, 'eV')
    show('LDA exchange', -CX*np.sum(WT*n**(4/3))*HA, 'eV')
    show('B88 energy (libxc)', Eb*HA, 'eV')
    show('B88 W_q', qb*HA, 'eV'); show('B88 W_Lambda(R)', rb@wl*HA, 'eV')
    show('B88 |F_z|', abs(Fb)*FU, 'eV/angstrom', '.0e')
    show('B88 |Omega(n,rho n)|', abs(Ob)*HA*A0, 'eV angstrom', '.0e')
    show('LB94 Omega(n,rho n)', Ol*HA*A0, 'eV angstrom')
    show('LB94 W_q', Wq*HA, 'eV'); show('LB94 W_Lambda(0)', WL*HA, 'eV')
    show('LB94 W_q - W_Lambda', (Wq-WL)*HA, f'eV ({Wq-WL:.5f} hartree)')
    show('LB94 Stokes value', stokes*HA, 'eV')
    show('LB94 W_Lambda(R)', rR@wl*HA, 'eV')
    show('LB94 W_Lambda(R) - W_Lambda(0)', (rR-r0)@wl*HA, 'eV')
    show('LB94 F_z = -int n dv/dz', F*FU, f'eV/angstrom ({F:.5f} hartree/bohr)')
    show('LB94 F_z from Omega along q', Fs*FU, 'eV/angstrom')

# force to first order in kappa
n0 = dens(r1, 0*r1, 0.0); w0 = 4*np.pi*r1**2*wr1
slope = -(4/3)*BETA*np.sum(w0*hfun(2/n0**(1/3), 3*BETA)[1]*n0)
assert abs(force_parts(v_lb, 1e-3)/1e-3/slope-1) < 1e-4   # correction is O(kappa^2)
print('--- linear force and number-conserving paths (kappa = 0)')
show('dF_z/dkappa', slope*FU, 'eV/angstrom')
show('linear estimate of F_z at kappa 0.2', slope*KAPPA*FU, 'eV/angstrom')

# spherical atom: scaling versus mixing from n_lam0 to n
s3, w3 = gauss(0, 1, 48); us, wu = s3**3, 3*s3**2*w3      # u = 1 - t
nlam = lambda lam: lam**3*np.exp(-2*lam*r1)/np.pi
def mix(u, lam):
    a = nlam(lam)
    return u*a+(1-u)*n0, -2*(u*lam*a+(1-u)*n0), 4*(u*lam*lam*a+(1-u)*n0)
def work_mix(pot):
    return sum(c*np.sum(w0*pot(*mix(u, LAM0), r1, 0*r1, 0.0)*(n0-nlam(LAM0))) for u, c in zip(us, wu))
ls, wls = gauss(LAM0, 1, 16)
def work_scale(pot):
    return sum(c*np.sum(w0*pot(*mix(1.0, l), r1, 0*r1, 0.0)*nlam(l)*(3/l-2*r1)) for l, c in zip(ls, wls))
flux = 0.0
for u, cu in zip(us, wu):
    for l, cl in zip(ls, wls):
        f, f1, _ = mix(u, l); nl = nlam(l)
        a, a1 = n0-nl, -2*n0+2*l*nl
        b, b1 = u*nl*(3/l-2*r1), u*nl*(-2*l*(3/l-2*r1)-2)
        flux += cu*cl*np.sum(w0*BETA*hfun(-f1/f**(4/3), 3*BETA)[1]/f*(a*b1-b*a1))
mb, sb, ml, sl = work_mix(v_b88), work_scale(v_b88), work_mix(v_lb), work_scale(v_lb)
assert abs(mb-sb) < 1e-6 and abs(mb-(1-LAM0)*e_b88_libxc(0.0)) < 1e-6
assert abs(sl-(1-LAM0)*virial(v_lb, 0.0)) < 1e-7
assert abs(ml-sl+flux) < 1e-6 and abs(ml-sl) > 5e-4
show('lambda_0', LAM0, '', '.2f')
show('B88 W_mix', mb*HA, 'eV'); show('B88 W_scale', sb*HA, 'eV')
show('LB94 W_mix', ml*HA, 'eV'); show('LB94 W_scale', sl*HA, 'eV')
show('LB94 W_mix - W_scale', (ml-sl)*HA, f'eV ({ml-sl:.5f} hartree)')
show('LB94 Stokes value', -flux*HA, 'eV')
print('ALL CHECKS PASSED')
```

It prints:

```
beta (LB94) = 0.0500 
b (B88) = 0.0042 
Cx = 0.930526 
hartree = 27.21139 eV
bohr = 0.529177 angstrom
shifted scaling centre R = 1.00 angstrom
--- kappa = 0.2, C = 1.9797 angstrom^-3
exact exchange -J = -8.2526 eV
LDA exchange = -7.0979 eV
B88 energy (libxc) = -8.2055 eV
B88 W_q = -8.2055 eV
B88 W_Lambda(R) = -8.2055 eV
B88 |F_z| = 4e-09 eV/angstrom
B88 |Omega(n,rho n)| = 5e-11 eV angstrom
LB94 Omega(n,rho n) = 1.2486 eV angstrom
LB94 W_q = -11.7361 eV
LB94 W_Lambda(0) = -7.3853 eV
LB94 W_q - W_Lambda = -4.3508 eV (-0.15989 hartree)
LB94 Stokes value = -4.3508 eV
LB94 W_Lambda(R) = -6.2242 eV
LB94 W_Lambda(R) - W_Lambda(0) = 1.1611 eV
LB94 F_z = -int n dv/dz = -1.1611 eV/angstrom (-0.02258 hartree/bohr)
LB94 F_z from Omega along q = -1.1611 eV/angstrom
--- kappa = 0.0, C = 2.1481 angstrom^-3
exact exchange -J = -8.5036 eV
LDA exchange = -7.2937 eV
B88 energy (libxc) = -8.4289 eV
B88 W_q = -8.4289 eV
B88 W_Lambda(R) = -8.4289 eV
B88 |F_z| = 8e-20 eV/angstrom
B88 |Omega(n,rho n)| = 5e-11 eV angstrom
LB94 Omega(n,rho n) = 1.2855 eV angstrom
LB94 W_q = -12.0673 eV
LB94 W_Lambda(0) = -7.5901 eV
LB94 W_q - W_Lambda = -4.4772 eV (-0.16453 hartree)
LB94 Stokes value = -4.4772 eV
LB94 W_Lambda(R) = -7.5901 eV
LB94 W_Lambda(R) - W_Lambda(0) = -0.0000 eV
LB94 F_z = -int n dv/dz = 0.0000 eV/angstrom (0.00000 hartree/bohr)
LB94 F_z from Omega along q = -0.0000 eV/angstrom
--- linear force and number-conserving paths (kappa = 0)
dF_z/dkappa = -6.1210 eV/angstrom
linear estimate of F_z at kappa 0.2 = -1.2242 eV/angstrom
lambda_0 = 0.50 
B88 W_mix = -4.2144 eV
B88 W_scale = -4.2144 eV
LB94 W_mix = -4.2638 eV
LB94 W_scale = -3.7950 eV
LB94 W_mix - W_scale = -0.4687 eV (-0.01723 hartree)
LB94 Stokes value = -0.4687 eV
ALL CHECKS PASSED
```
